# Why perpendicular stripes on GaAs (100) etch into V and dovetail grooves: test program

```python
"""
Grooves etched through stripe openings on GaAs with outward normal [100].
Result under test: when Ga-terminated {111} faces (A) etch slowly and
As-terminated ones (B) fast, a stripe along [01-1] gives a groove narrowing
downwards (V) and a stripe along [011] one widening downwards (dovetail).
Right wall: x(y,t) = min over facets p of [w/2 + p*y + G(p)*t], where
y = depth, w = opening width, p = dx/dy, G = lateral speed of a facet.
R_A, R_B, R_100, R_110 = normal etch rates. Lattice coordinates: units a/4.
Lengths in the front calculation are nm, times s, rates nm/s.
"""
from itertools import product
import numpy as np
from scipy import constants as const


def species(point):
    """Species at an integer lattice point, or None if the point is empty."""
    if all(c % 2 == 0 for c in point) and sum(point) % 4 == 0:
        return "Ga"
    if all(c % 2 == 1 for c in point) and sum(point) % 4 == 3:
        return "As"
    return None


CORNERS = list(product((1, -1), repeat=3))
BONDS = {"Ga": [b for b in CORNERS if species(b) == "As"]}
BONDS["As"] = [b for b in CORNERS
               if species(tuple(1 + c for c in b)) == "Ga"]
assert len(BONDS["Ga"]) == len(BONDS["As"]) == 4


def cut_bonds(atom, normal):
    return sum(np.dot(b, normal) > 0 for b in BONDS[atom])


def termination(normal):
    """The species that loses only one bond on the face."""
    found = [s for s in BONDS if cut_bonds(s, normal) == 1]
    assert len(found) == 1
    return found[0]


def wall_species(stripe, upward):
    faces = [n for n in CORNERS
             if np.dot(n, stripe) == 0 and (n[0] > 0) == upward]
    kinds = {termination(n) for n in faces}
    assert len(faces) == 2 and len(kinds) == 1
    return kinds.pop()


MASK_EDGE, LAST_LAYER, SIDE = 18, 30, 56


def etch_lattice(sign, removal_limit, up=1):
    """Etch a stripe along [0,1,sign] on the face with normal [up,0,0].
    An atom leaves if its number of bonds is at most removal_limit."""
    solid = {}
    for d in range(LAST_LAYER + 1):
        for u in range(-SIDE, SIDE + 1):
            for q in range(4):
                if (u + q) % 2 == 0:
                    point = (-up * d, (u + q) // 2, sign * ((q - u) // 2))
                    kind = species(point)
                    if kind:
                        solid[(d, u, q)] = kind
    widths = np.zeros(LAST_LAYER + 1)
    deepest = -1
    while True:
        leaving = []
        for (d, u, q), kind in solid.items():
            count = 0
            for bx, by, bz in BONDS[kind]:
                nd, nu = d - up * bx, u + by - sign * bz
                nq = (q + by + sign * bz) % 4
                if nd < 0:
                    count += abs(nu) > MASK_EDGE
                elif nd > LAST_LAYER or abs(nu) > SIDE:
                    count += 1
                else:
                    count += (nd, nu, nq) in solid
            if count <= removal_limit[kind]:
                leaving.append((d, u, q))
        if not leaving:
            break
        for key in leaving:
            del solid[key]
            widths[key[0]] = max(widths[key[0]], abs(key[1]))
            deepest = max(deepest, key[0])
    lateral = (widths[12] - widths[2]) / np.sqrt(2)
    assert lateral != 0
    angle = np.degrees(np.arctan2(10, abs(lateral)))
    return ("dovetail" if lateral > 0 else "V"), angle, deepest


GA_SLOW = {"Ga": 2, "As": 3}
AS_SLOW = {"Ga": 3, "As": 2}
BOTH_SLOW = {"Ga": 2, "As": 2}
lattice_v = etch_lattice(-1, GA_SLOW)
lattice_d = etch_lattice(1, GA_SLOW)
swapped = [etch_lattice(s, AS_SLOW)[0] for s in (-1, 1)]
equal = [etch_lattice(s, BOTH_SLOW)[0] for s in (-1, 1)]
reverse_face = [etch_lattice(s, GA_SLOW, up=-1)[0] for s in (-1, 1)]
facet_angle = np.degrees(np.arccos(1 / np.sqrt(3)))
assert lattice_v[0] == "V" and lattice_d[0] == "dovetail"
assert lattice_v[2] < LAST_LAYER and lattice_d[2] == LAST_LAYER
assert max(abs(r[1] - facet_angle) for r in (lattice_v, lattice_d)) < 1e-9
assert swapped == ["dovetail", "V"]
assert equal == ["V", "V"]
assert reverse_face == ["dovetail", "V"]
assert wall_species((0, 1, -1), True) == "Ga"
assert wall_species((0, 1, 1), False) == "Ga"

# Moving front: upward-facing wall, vertical {110} wall, overhanging wall.
COT = 1 / np.sqrt(2)
SIN = np.sqrt(2 / 3)
KNOTS = np.array([-COT, 0.0, COT])
STEEP = 6.0  # a line of this slope stands for the floor


def lateral_speed(p, rates):
    r100, r110, r_up, r_over = rates
    inner = np.interp(p, KNOTS, [r_up / SIN, r110, r_over / SIN])
    return inner + r100 * np.maximum(np.abs(p) - COT, 0)


def evolve_front(rates, time, half, step):
    """Local Godunov solution of dx/dt = G(dx/dy) below an inert mask."""
    y = np.arange(0, 1.25 * rates[0] * time, step)
    x = half - STEEP * y
    knot_speed = lateral_speed(KNOTS, rates)
    fastest = max(rates[0], np.max(np.abs(np.diff(knot_speed))) / COT)
    n_steps = int(np.ceil(time * fastest / (0.9 * step)))
    dt = time / n_steps
    for _ in range(n_steps):
        slope = np.diff(x) / step
        above = np.concatenate(([STEEP], slope))
        below = np.concatenate((slope, [-STEEP]))
        low, high = np.minimum(above, below), np.maximum(above, below)
        g_above = lateral_speed(above, rates)
        g_below = lateral_speed(below, rates)
        smallest = np.minimum(g_above, g_below)
        largest = np.maximum(g_above, g_below)
        for knot, speed in zip(KNOTS, knot_speed):
            inside = (low < knot) & (knot < high)
            smallest = np.where(inside, np.minimum(smallest, speed), smallest)
            largest = np.where(inside, np.maximum(largest, speed), largest)
        x = x + dt * np.where(above >= below, smallest, largest)
    return y, x


def facet_formula(y, rates, time, half):
    slopes = np.append(KNOTS, -STEEP)
    speeds = lateral_speed(slopes, rates)
    return np.min(half + slopes[:, None] * y + speeds[:, None] * time, axis=0)


R_A, R_100, R_110, R_B = 4.0, 20.0, 25.0, 30.0
R_B_PARTIAL = 15.0
WIDTH, TIME = 2000.0, 120.0
half = WIDTH / 2
floor = R_100 * TIME
cases = {"V": (R_100, R_110, R_A, R_B),
         "dovetail": (R_100, R_110, R_B, R_A),
         "partial": (R_100, R_110, R_B_PARTIAL, R_A)}
fronts, errors = {}, {}
for name, rates in cases.items():
    y, x = evolve_front(rates, TIME, half, 1.0)
    wall = y <= 0.9 * floor  # leaves out the numerically rounded floor corner
    errors[name] = np.max(np.abs(x - facet_formula(y, rates, TIME, half))[wall])
    fronts[name] = (y, x)
    assert errors[name] < 20.0, (name, errors[name])  # first-order grid error

undercut = R_A * TIME / SIN
close_time = half / (R_100 / np.sqrt(2) - np.sqrt(1.5) * R_A)
close_depth = R_100 * close_time
v_depth = WIDTH / np.sqrt(2) + np.sqrt(3) * R_A * TIME
y, x = fronts["V"]
v_depth_numeric = np.interp(0, -x, y)
assert close_time < TIME and abs(v_depth_numeric - v_depth) < 10
foot_width = WIDTH + 2 * undercut + np.sqrt(2) * floor
y, x = fronts["dovetail"]
i = np.searchsorted(y, 0.8 * floor)
j = np.searchsorted(y, 0.9 * floor)
wall_slope = (x[j] - x[i]) / (y[j] - y[i])
foot_numeric = 2 * (x[j] + wall_slope * (floor - y[j]))
assert abs(foot_numeric - foot_width) < 20
full_needed = R_A + 2 * R_100 / np.sqrt(3)
assert R_B > full_needed
fraction = np.sqrt(3) / 2 * (R_B_PARTIAL - R_A) / R_100
y, x = fronts["partial"]
fraction_numeric = y[np.argmax(x)] / floor
assert abs(fraction_numeric - fraction) < 0.015

# The floor must shrink below the closure threshold and widen above it.
threshold = R_100 / np.sqrt(3)
trial_rates = (10.0, 13.0)
floor_widths = []
for trial in trial_rates:
    y, x = evolve_front((R_100, R_110, trial, R_B), TIME, half, 2.0)
    i, j = np.searchsorted(y, [0.7 * floor, 0.85 * floor])
    slope = (x[j] - x[i]) / (y[j] - y[i])
    floor_widths.append(2 * (x[j] + slope * (floor - y[j])))
assert trial_rates[0] < threshold < trial_rates[1]
assert floor_widths[0] < WIDTH < floor_widths[1]

# Rough sizes of neglected effects.
lattice_nm, diffusion, oxidant, layer_um = 0.565, 1e-9, 1000.0, 50.0
oxidant_per_pair = (3 + 5 + 0) / 2  # oxidation to As(V): 8 electrons, 2 per peroxide molecule
molar_volume = const.N_A * (lattice_nm * 1e-9) ** 3 / 4
limit_rate = (diffusion * oxidant / (layer_um * 1e-6)
              * molar_volume / oxidant_per_pair * 1e9)
bath_drop = R_100 / limit_rate
groove_drop = bath_drop * floor / (layer_um * 1e3) * foot_width / WIDTH
barrier_ev, bath_k, drift_k = 0.4, 295.0, 2.0
k_ev = const.k / const.e
drift = np.exp(barrier_ev / k_ev * (1 / bath_k - 1 / (bath_k + drift_k))) - 1
tilt_deg, stripe_um = 0.1, 200.0
misalignment = stripe_um * 1e3 * np.tan(np.radians(tilt_deg))

print("LATTICE")
for n in ((1, 1, 1), (-1, -1, -1)):
    print(f"face {n}: bonds cut per Ga {cut_bonds('Ga', n)},"
          f" per As {cut_bonds('As', n)}; termination {termination(n)}")
for label, s in (("[01-1]", (0, 1, -1)), ("[011]", (0, 1, 1))):
    print(f"stripe {label}: upward-facing walls {wall_species(s, True)},"
          f" overhanging walls {wall_species(s, False)}")
print(f"electrons per dangling bond: Ga {3/4:.2f}, As {5/4:.2f}")
print(f"Ga stable: [01-1] {lattice_v[0]}, [011] {lattice_d[0]}")
print(f"lattice wall angles: {lattice_v[1]:.2f}, {lattice_d[1]:.2f} degrees")
print(f"angle from face normals: {facet_angle:.2f} degrees")
print(f"As stable: [01-1] {swapped[0]}, [011] {swapped[1]}")
print(f"both stable: [01-1] {equal[0]}, [011] {equal[1]}")
print(f"opposite wafer face, Ga stable: [01-1] {reverse_face[0]},"
      f" [011] {reverse_face[1]}")
print("WORKED EXAMPLE")
print(f"rates A, 100, 110, B: {R_A:.0f}, {R_100:.0f}, {R_110:.0f},"
      f" {R_B:.0f} nm/s")
print(f"opening width: {WIDTH:.0f} nm; etch time: {TIME:.0f} s")
print(f"undercut at each mask edge: {undercut:.0f} nm")
print(f"V closure: time {close_time:.1f} s, depth {close_depth:.0f} nm")
print(f"V depth: formula {v_depth:.0f} nm, front {v_depth_numeric:.0f} nm")
print(f"V depth if R_A were zero: {WIDTH / np.sqrt(2):.0f} nm")
print(f"V depth growth after closure: {np.sqrt(3) * R_A:.2f} nm/s")
print(f"dovetail depth: {floor:.0f} nm")
print(f"dovetail width just below mask: {WIDTH + 2 * undercut:.0f} nm")
print(f"dovetail foot width: formula {foot_width:.0f} nm,"
      f" front {foot_numeric:.0f} nm")
print(f"R_B needed for full dovetail: {full_needed:.1f} nm/s")
print(f"partial case R_B: {R_B_PARTIAL:.0f} nm/s")
print(f"overhang depth fraction: formula {fraction:.3f},"
      f" front {fraction_numeric:.3f}")
print(f"R_A threshold for V closure: {threshold:.2f} nm/s")
for trial, value in zip(trial_rates, floor_widths):
    print(f"floor width for R_A = {trial:.0f} nm/s: {value:.0f} nm")
for name, value in errors.items():
    print(f"largest wall difference, {name}: {value:.2f} nm")
print("NEGLECTED EFFECTS, ROUGH INPUTS")
print(f"GaAs lattice constant: {lattice_nm:.3f} nm")
print(f"oxidant: {oxidant / 1000:.1f} mol/L, diffusivity {diffusion:.0e} m2/s")
print(f"bath diffusion layer: {layer_um:.0f} um")
print(f"peroxide molecules per GaAs pair: {oxidant_per_pair:.0f}")
print(f"diffusion-limited etch rate, unmasked wafer: {limit_rate:.0f} nm/s")
print(f"oxidant drop across bath layer, unmasked wafer: {100 * bath_drop:.1f} %")
print(f"extra drop inside dovetail: {100 * groove_drop:.1f} %")
print(f"activation energy: {barrier_ev:.1f} eV; bath: {bath_k:.0f} K")
print(f"rate-constant change for +{drift_k:.0f} K: {100 * drift:.1f} %")
print(f"stripe length: {stripe_um:.0f} um; misalignment: {tilt_deg:.1f} degrees")
print(f"sideways offset between stripe ends: {misalignment:.0f} nm")
print("PASS")
```

It prints:

```
LATTICE
face (1, 1, 1): bonds cut per Ga 1, per As 3; termination Ga
face (-1, -1, -1): bonds cut per Ga 3, per As 1; termination As
stripe [01-1]: upward-facing walls Ga, overhanging walls As
stripe [011]: upward-facing walls As, overhanging walls Ga
electrons per dangling bond: Ga 0.75, As 1.25
Ga stable: [01-1] V, [011] dovetail
lattice wall angles: 54.74, 54.74 degrees
angle from face normals: 54.74 degrees
As stable: [01-1] dovetail, [011] V
both stable: [01-1] V, [011] V
opposite wafer face, Ga stable: [01-1] dovetail, [011] V
WORKED EXAMPLE
rates A, 100, 110, B: 4, 20, 25, 30 nm/s
opening width: 2000 nm; etch time: 120 s
undercut at each mask edge: 588 nm
V closure: time 108.2 s, depth 2164 nm
V depth: formula 2246 nm, front 2246 nm
V depth if R_A were zero: 1414 nm
V depth growth after closure: 6.93 nm/s
dovetail depth: 2400 nm
dovetail width just below mask: 3176 nm
dovetail foot width: formula 6570 nm, front 6570 nm
R_B needed for full dovetail: 27.1 nm/s
partial case R_B: 15 nm/s
overhang depth fraction: formula 0.476, front 0.476
R_A threshold for V closure: 11.55 nm/s
floor width for R_A = 10 nm/s: 1545 nm
floor width for R_A = 13 nm/s: 2427 nm
largest wall difference, V: 0.00 nm
largest wall difference, dovetail: 0.00 nm
largest wall difference, partial: 0.99 nm
NEGLECTED EFFECTS, ROUGH INPUTS
GaAs lattice constant: 0.565 nm
oxidant: 1.0 mol/L, diffusivity 1e-09 m2/s
bath diffusion layer: 50 um
peroxide molecules per GaAs pair: 4
diffusion-limited etch rate, unmasked wafer: 136 nm/s
oxidant drop across bath layer, unmasked wafer: 14.7 %
extra drop inside dovetail: 2.3 %
activation energy: 0.4 eV; bath: 295 K
rate-constant change for +2 K: 11.2 %
stripe length: 200 um; misalignment: 0.1 degrees
sideways offset between stripe ends: 349 nm
PASS
```
